# Initial decay rate of a trap transient with Gaussian energy spread: a program that tests the result

```python
"""
Result under test: for traps with Gaussian emission energies (mean E0, standard
deviation s), all filled at t = 0, the initial fractional decay rate is
    R(0) = e(E0) * exp(s^2 / (2 k^2 T^2)),
where e(E) = sigma * v * Nc * exp(-E/kT) is the emission rate at depth E,
sigma the apparent capture cross-section, v the rms thermal speed and Nc the
effective density of conduction-band states. Energies are in eV, others in SI.
Tests use sums over the energy distribution and numerical derivatives.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import ndtr, expit

q, hbar, m0 = const.e, const.hbar, const.m_e
k_ev = const.k / const.e


def gaussian_traps(mean, width, lowest=-np.inf):
    """Energy grid and normalized weights, optionally cut at a lowest depth."""
    start = max(lowest, mean - 14 * width)
    energy = np.linspace(start, mean + 14 * width, 40001)
    weight = np.exp(-0.5 * ((energy - mean) / width) ** 2)
    weight[0] *= 0.5
    weight[-1] *= 0.5
    return energy, weight / weight.sum()


def initial_slope_rate(signal, step):
    """-signal'(0)/signal(0) from two one-sided differences, extrapolated."""
    start = signal(0.0)
    coarse = (start - signal(step)) / step
    fine = (start - signal(step / 2)) / (step / 2)
    return (2 * fine - coarse) / start


# Main result and moments, for several ratios x = s/kT, in units e(E0) = 1
for x in (0.3, 1.0, 1.8):
    u, w = gaussian_traps(0.0, x)
    rates = np.exp(-u)
    slope = initial_slope_rate(lambda t: np.sum(w * np.exp(-rates * t)),
                               1e-3 * np.exp(-1.5 * x**2))
    assert abs(slope / np.exp(x**2 / 2) - 1) < 2e-5
    for n in (2, 3):
        assert abs(np.sum(w * rates**n) / np.exp(n**2 * x**2 / 2) - 1) < 1e-8
    # centre and width of the emission-weighted distribution
    emitting = w * rates / np.sum(w * rates)
    centre = np.sum(emitting * u)
    assert abs(centre + x**2) < 1e-8
    assert abs(np.sqrt(np.sum(emitting * (u - centre)**2)) - x) < 1e-8

# Inputs of the worked example
T, E0, s = 220.0, 0.42, 0.020
sigma = 2e-19                      # m^2
m_long, m_trans, valleys = 0.92, 0.19, 6
eps = 11.7 * const.epsilon_0
N_D, N_T = 1e20, 1e18              # m^-3
V_total, V_pulse = 5.0, 0.6        # total band bending, V
t_pulse, t_dead = 1e-3, 5e-5       # s
kT = k_ev * T
x = s / kT


def band_density(temp):
    m_dos = valleys**(2 / 3) * (m_long * m_trans**2)**(1 / 3) * m0
    return 2 * (m_dos * const.k * temp / (2 * np.pi * hbar**2))**1.5


def rms_speed(temp):
    return np.sqrt(const.k * temp / m0 * (1 / m_long + 2 / m_trans))


def emission(energy, temp):
    return (sigma * rms_speed(temp) * band_density(temp)
            * np.exp(-energy / (k_ev * temp)))


# Band density and speed from direct sums over wave vectors
density_sum, speed2_sum = valleys * 2 / (2 * np.pi)**3, 0.0
for mass in (m_long * m0, m_trans * m0, m_trans * m0):
    k_max = 9 * np.sqrt(2 * mass * const.k * T) / hbar
    wave = np.linspace(-k_max, k_max, 4001)
    boltz = np.exp(-(hbar * wave)**2 / (2 * mass * const.k * T))
    density_sum *= boltz.sum() * (wave[1] - wave[0])
    speed2_sum += np.sum(boltz * (hbar * wave / mass)**2) / boltz.sum()
Nc, v = band_density(T), rms_speed(T)
assert abs(density_sum / Nc - 1) < 1e-8
assert abs(np.sqrt(speed2_sum) / v - 1) < 1e-8

# Detailed balance: capture and emission must reproduce Fermi occupation
fermi_depth = kT * np.log(Nc / N_D)
capture = sigma * v * N_D
for depth in (fermi_depth - 0.03, fermi_depth, fermi_depth + 0.03):
    occupation = capture / (capture + emission(depth, T))
    assert abs(occupation - expit((depth - fermi_depth) / kT)) < 1e-10

# Transient of the example
E, w = gaussian_traps(E0, s)
e = emission(E, T)
e0 = emission(E0, T)
factor = np.exp(x**2 / 2)
R0 = e0 * factor
step = 1e-3 * np.exp(-1.5 * x**2) / e0


def filled(t):
    return np.sum(w * np.exp(-e * t))


def rate(t):
    left = w * np.exp(-e * t)
    return np.sum(left * e) / np.sum(left)


R0_numeric = initial_slope_rate(filled, step)
assert abs(R0_numeric / R0 - 1) < 2e-5
times = np.linspace(0, 3 / e0, 60)
assert np.all(np.diff([rate(t) for t in times]) < 0)
for t in (0.1 * t_dead, t_dead, 10 * t_dead):
    assert 0 < 1 - rate(t) / R0 <= e0 * t * np.exp(1.5 * x**2)
    dt = 1e-3 * t
    left = w * np.exp(-e * t)
    left /= left.sum()
    variance = np.sum(left * e**2) - np.sum(left * e)**2
    slope = (rate(t + dt) - rate(t - dt)) / (2 * dt)
    assert abs(-slope / variance - 1) < 1e-4

# Local Arrhenius analysis of numerically averaged initial rates
log_rates = [np.log(np.sum(w * emission(E, temp)) / temp**2)
             for temp in (T - 0.5, T + 0.5)]
betas = [1 / (k_ev * temp) for temp in (T - 0.5, T + 0.5)]
E_app_numeric = -(log_rates[1] - log_rates[0]) / (betas[1] - betas[0])
E_app = E0 - s**2 / kT
assert abs(E_app_numeric - E_app) < 1e-6
intercept = np.log(np.sum(w * e) / T**2) + E_app_numeric / kT
sigma_app_numeric = np.exp(intercept) * T**2 / (v * Nc)
sigma_app = sigma * np.exp(-x**2 / 2)
assert abs(sigma_app_numeric / sigma_app - 1) < 1e-4

# Energy-dependent cross-section and a box distribution of equal width
E_c = 0.05
factor_corr = np.exp(0.5 * s**2 * (1 / kT - 1 / E_c)**2)
corr_numeric = np.sum(w * e * np.exp((E - E0) / E_c)) / e0
assert abs(corr_numeric / factor_corr - 1) < 1e-8
half = np.sqrt(3) * s
factor_box = quad(lambda d: np.exp(-d / kT), -half, half)[0] / (2 * half)

# Incomplete filling and nonlinear capacitance
occ = capture / (capture + e) * -np.expm1(-(capture + e) * t_pulse)
fill_shift = np.sum(w * occ * e) / np.sum(w * occ) / R0 - 1
cap_rate = initial_slope_rate(
    lambda t: 1 - np.sqrt(1 - N_T / N_D * filled(t)), step)
cap_shift = cap_rate / R0 - 1


# Depletion widths and the edge layer, where trap levels lie below the Fermi
# level; the shift below neglects emission from this layer after the pulse
def depletion_width(bending):
    return np.sqrt(2 * eps * np.maximum(bending, 0) / (q * N_D))


W, W_pulse = depletion_width(V_total), depletion_width(V_pulse)
edge = depletion_width(E - fermi_depth)
edge_mean = depletion_width(E0 - fermi_depth)
depth_grid = np.linspace(0, edge_mean, 2001)
field_grid = cumulative_trapezoid(np.full(2001, q * N_D / eps),
                                  depth_grid, initial=0)
bending = cumulative_trapezoid(field_grid, depth_grid)[-1]
assert abs(bending - (E0 - fermi_depth)) < 1e-6
# capacitance signal weights a trap by its distance from the surface
seen = np.maximum(W - edge, 0)**2 - np.maximum(W_pulse - edge, 0)**2
edge_shift = np.sum(w * seen * e) / np.sum(w * seen) / R0 - 1

# Tunnelling through a triangular barrier, lightest mass, largest field
F = q * N_D * W / eps
m_tun = m_trans * m0


def wkb_exponent(below):           # energy below the band edge, eV
    return 4 * np.sqrt(2 * m_tun) * (below * q)**1.5 / (3 * hbar * q * F)


wkb_direct = quad(lambda y: 2 * np.sqrt(2 * m_tun * kT * q * (1 - y)) / hbar
                  * kT / F, 0, 1)[0]
assert abs(wkb_direct / wkb_exponent(kT) - 1) < 1e-6


def tunnel_factor(depth):
    return 1 + quad(lambda z: np.exp(z - wkb_exponent(z * kT)),
                    0, depth / kT)[0]


tunnel = tunnel_factor(E0)
for depth in (E0 - 3 * s, E0 + 3 * s):   # common factor for all depths
    assert abs(tunnel_factor(depth) / tunnel - 1) < 1e-5

# Coulomb barrier lowering, which would apply to a donor
pf = np.sqrt(q * F / (np.pi * eps))
r_scale = np.sqrt(q / (4 * np.pi * eps * F))
top = minimize_scalar(lambda y: q / (4 * np.pi * eps * y * r_scale)
                      + F * y * r_scale, bounds=(0.1, 10), method="bounded")
assert abs(top.fun / pf - 1) < 1e-6

gap = 1.14
hole_ratio = np.exp(-(gap - 2 * E0) / kT)
temp_shift = emission(E0, T + 1) / e0 - 1

# Broad interface band, with depths cut at the conduction-band edge
E0_if, s_if = 0.30, 0.08
x_if = s_if / kT
factor_if = np.exp(x_if**2 / 2)
cut_if = factor_if * ndtr(E0_if / s_if - x_if) / ndtr(E0_if / s_if)
E_if, w_if = gaussian_traps(E0_if, s_if, lowest=0.0)
cut_numeric = np.sum(w_if * np.exp(-(E_if - E0_if) / kT))
assert abs(cut_numeric / cut_if - 1) < 1e-5
time_if = 1 / (emission(E0_if, T) * cut_if)

print(f"Temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Mean depth E0: {E0:.2f} eV; spread s: {s:.3f} eV")
print(f"Cross-section: {sigma*1e4:.1e} cm2")
print(f"Masses: long {m_long:.2f}, trans {m_trans:.2f} m0; valleys {valleys}")
print(f"Band density Nc: {Nc*1e-6:.3e} cm-3")
print(f"Rms thermal speed: {v*100:.3e} cm/s")
print(f"s/kT: {x:.4f}; s^2/(2k^2T^2): {x**2/2:.4f}")
print(f"Enhancement factor: {factor:.4f}")
print(f"Rate at mean energy: {e0:.2f} 1/s")
print(f"Initial rate, formula: {R0:.2f} 1/s")
print(f"Initial rate, numerical slope: {R0_numeric:.2f} 1/s")
print(f"Time 1/e(E0): {1e3/e0:.3f} ms; 1/R(0): {1e3/R0:.3f} ms")
print(f"Emission-weighted centre: {E_app:.4f} eV")
print(f"Apparent activation energy, numerical: {E_app_numeric:.4f} eV")
print(f"Apparent cross-section: {sigma_app*1e4:.3e} cm2")
print(f"Rate at t=1/e(E0), over e(E0): {rate(1/e0)/e0:.4f}")
print(f"Filled fraction at t=1/e(E0): {filled(1/e0):.4f}")
print(f"Dead time: {t_dead*1e3:.3f} ms")
print(f"Rate after dead time: {rate(t_dead):.2f} 1/s")
print(f"Fall of rate by then: {100*(1-rate(t_dead)/R0):.2f} %")
print(f"Upper bound on fall: {100*e0*t_dead*np.exp(1.5*x**2):.2f} %")
print(f"Time for 10 % bound: {100*np.exp(-1.5*x**2)/e0:.4f} ms")
print(f"Change of e(E0) for +1 K: {100*temp_shift:.2f} %")
print(f"Doping: {N_D*1e-6:.1e} cm-3; traps: {N_T*1e-6:.1e} cm-3")
print(f"Relative permittivity: {eps/const.epsilon_0:.1f}")
print(f"Band bending: {V_total:.1f} V; in pulse: {V_pulse:.1f} V")
print(f"Fermi depth in neutral silicon: {fermi_depth:.4f} eV")
print(f"Depletion width: {W*1e9:.0f} nm; in pulse: {W_pulse*1e9:.0f} nm")
print(f"Edge layer at E0: {edge_mean*1e9:.0f} nm")
print(f"Edge-layer shift if its traps stayed filled: {100*edge_shift:.2f} %")
print(f"Filling pulse: {t_pulse*1e3:.1f} ms; capture: {capture:.2e} 1/s")
print(f"Filling shift in neutral silicon: {100*fill_shift:.1e} %")
print(f"Capacitance nonlinearity shift: {100*cap_shift:.3f} %")
print(f"Largest field: {F*1e-8:.4f} MV/cm")
print(f"Tunnelling factor for a planar barrier, WKB: {tunnel:.3f}")
print(f"Poole-Frenkel lowering if donor: {pf:.4f} eV")
print(f"Poole-Frenkel factor if donor, escape along field: {np.exp(pf/kT):.2f}")
print(f"Gap: {gap:.2f} eV; hole/electron emission: {hole_ratio:.1e}")
print(f"Factor for box shape of same s: {factor_box:.4f}")
print(f"Cross-section energy scale E_c: {E_c:.3f} eV")
print(f"Factor with that cross-section: {factor_corr:.4f}")
print(f"Interface band: mean {E0_if:.2f} eV, spread {s_if:.2f} eV")
print(f"Interface s/kT: {x_if:.3f}")
print(f"Interface weighted centre, uncut: {E0_if-s_if**2/kT:.4f} eV")
print(f"Interface factor, uncut: {factor_if:.0f}")
print(f"Interface factor, cut at band edge: {cut_if:.0f}")
print(f"Interface 1/R(0), same cross-section: {time_if*1e9:.2f} ns")
print("success")
```

Printed output:

```
Temperature: 220 K; kT: 0.01896 eV
Mean depth E0: 0.42 eV; spread s: 0.020 eV
Cross-section: 2.0e-15 cm2
Masses: long 0.92, trans 0.19 m0; valleys 6
Band density Nc: 1.723e+19 cm-3
Rms thermal speed: 1.968e+07 cm/s
s/kT: 1.0550; s^2/(2k^2T^2): 0.5565
Enhancement factor: 1.7445
Rate at mean energy: 162.16 1/s
Initial rate, formula: 282.89 1/s
Initial rate, numerical slope: 282.89 1/s
Time 1/e(E0): 6.167 ms; 1/R(0): 3.535 ms
Emission-weighted centre: 0.3989 eV
Apparent activation energy, numerical: 0.3989 eV
Apparent cross-section: 1.146e-15 cm2
Rate at t=1/e(E0), over e(E0): 0.6573
Filled fraction at t=1/e(E0): 0.3835
Dead time: 0.050 ms
Rate after dead time: 275.24 1/s
Fall of rate by then: 2.70 %
Upper bound on fall: 4.30 %
Time for 10 % bound: 0.1162 ms
Change of e(E0) for +1 K: 11.55 %
Doping: 1.0e+14 cm-3; traps: 1.0e+12 cm-3
Relative permittivity: 11.7
Band bending: 5.0 V; in pulse: 0.6 V
Fermi depth in neutral silicon: 0.2286 eV
Depletion width: 8041 nm; in pulse: 2785 nm
Edge layer at E0: 1573 nm
Edge-layer shift if its traps stayed filled: 2.33 %
Filling pulse: 1.0 ms; capture: 3.94e+06 1/s
Filling shift in neutral silicon: -1.5e-02 %
Capacitance nonlinearity shift: 0.252 %
Largest field: 0.0124 MV/cm
Tunnelling factor for a planar barrier, WKB: 1.328
Poole-Frenkel lowering if donor: 0.0247 eV
Poole-Frenkel factor if donor, escape along field: 3.69
Gap: 1.14 eV; hole/electron emission: 1.3e-07
Factor for box shape of same s: 1.6571
Cross-section energy scale E_c: 0.050 eV
Factor with that cross-section: 1.2392
Interface band: mean 0.30 eV, spread 0.08 eV
Interface s/kT: 4.220
Interface weighted centre, uncut: -0.0376 eV
Interface factor, uncut: 7357
Interface factor, cut at band edge: 2349
Interface 1/R(0), same cross-section: 4.68 ns
success
```
